# Office hours: who controls selectivity?

**Lecturer:** A surface reaction turns a reactant R into a wanted product P and other products, at fixed temperature and fixed gas pressures. At steady state P forms at the rate $r_P$ and R is consumed at the net rate $r_R$. Both rates are positive and counted per surface site, and one R is used per P. The selectivity is

$$S=\frac{r_P}{r_R}.$$

In the mean-field description, step $i$ has the forward constant $k_i$, the equilibrium constant $K_i$ and the backward constant $k_i/K_i$. Its net rate is

$$r_i=k_i\left[A_i(\theta)-\frac{B_i(\theta)}{K_i}\right],$$

where $A_i$ and $B_i$ are products of coverages and pressures. For an irreversible step the second term is dropped. The degree of rate control of step $i$ over a rate $r$ is

$$X_{RC,i}(r)=\left(\frac{\partial\ln r}{\partial\ln k_i}\right)_{k_{j\neq i},\,K}.$$

**Student:** Why hold the equilibrium constants? If I change a forward constant, why must the backward one follow?

**Lecturer:** Because the derivative is meant to probe one transition state. Transition-state theory gives

$$k_i=\frac{k_BT}{h}\exp\left(-\frac{G_i^\ddagger-G_i^{\rm initial}}{k_BT}\right).$$

Shift $G_i^\ddagger$ and leave the energies of all stable species alone. The forward and backward constants then change by the same factor, $K_i$ stays, and $d\ln k_i=-dG_i^\ddagger/(k_BT)$.

## Problem 1: the sum for one rate

**Lecturer:** Assume that the steady state is locally unique and differentiable in the rate constants. Show that $\sum_i X_{RC,i}(r)=1$ for $r=r_P$ and for $r=r_R$.

### Solution

**Student:** I would multiply every $k_i$ by a common factor $\lambda$ near 1. But don't the coverages readjust and spoil the scaling?

**Lecturer:** Look at the equations that fix them. For each adsorbate $j$ with stoichiometric numbers $\nu_{ji}$,

$$\sum_i\nu_{ji}\,r_i(\theta)=0,$$

together with the site balance, which contains no rate constant. What does $\lambda$ do here?

**Student:** At given coverages each $r_i$ is multiplied by $\lambda$. The sum is multiplied by $\lambda$ too, so the old coverages still solve the equations.

**Lecturer:** Local uniqueness then says that the steady state has not moved. Both $r_P$ and $r_R$ are linear combinations of step rates, so

$$r(\lambda k_1,\lambda k_2,\dots)=\lambda\,r(k_1,k_2,\dots).$$

Differentiate with respect to $\lambda$ and set $\lambda=1$:

$$\sum_i k_i\frac{\partial r}{\partial k_i}=r .$$

Division by $r$ gives $\sum_i X_{RC,i}(r)=1$.

## Problem 2: from rates to selectivity

**Lecturer:** Define the degree of selectivity control by

$$X_{SC,i}=\left(\frac{\partial\ln S}{\partial\ln k_i}\right)_{k_{j\neq i},\,K}.$$

Express it through degrees of rate control and find its sum over all steps.

### Solution

**Student:** Since $\ln S=\ln r_P-\ln r_R$, the derivative splits:

$$X_{SC,i}=X_{RC,i}(r_P)-X_{RC,i}(r_R).$$

By Problem 1 each part sums to 1, so

$$\sum_i X_{SC,i}=1-1=0 .$$

But what use is a quantity that adds up to nothing?

**Lecturer:** The zero restricts the total, not the terms. If one transition state has positive control, at least one other has negative control. In energies,

$$X_{SC,i}=-k_BT\,\frac{\partial\ln S}{\partial G_i^\ddagger}.$$

**Student:** So if I lower all transition states by the same amount, selectivity does not improve?

**Lecturer:** It does not change. All $k_i$ gain one common factor, $r_P$ and $r_R$ both gain that factor, and it cancels in $S$. Selectivity responds to differences between transition states.

## Problem 3: one intermediate, two exits

**Lecturer:** Let R adsorb reversibly on a free site and leave as P or as a by-product Q:

$$\mathrm{R}+{*}\rightleftharpoons \mathrm{I}^*,\qquad \mathrm{I}^*\to \mathrm{P}+{*},\qquad \mathrm{I}^*\to \mathrm{Q}+{*}.$$

The constants are $k_1$ (with $K_1$), $k_P$ and $k_Q$, and the pressure of R is $p$. Both exits are irreversible and first order in the coverage $\theta$ of I\*. Find all degrees of control.

### Solution

**Student:** The steady state is

$$k_1\left[p(1-\theta)-\frac{\theta}{K_1}\right]=(k_P+k_Q)\theta ,$$

which gives

$$\theta=\frac{k_1p}{D},\qquad D=k_1p+\frac{k_1}{K_1}+k_P+k_Q .$$

**Lecturer:** Now use $r_P=k_P\theta$, $r_R=(k_P+k_Q)\theta$ and $S=k_P/(k_P+k_Q)$, and take the logarithmic derivatives.

| Step | $X_{RC}(r_P)$ | $X_{RC}(r_R)$ | $X_{SC}$ |
|---|---|---|---|
| adsorption | $(k_P+k_Q)/D$ | $(k_P+k_Q)/D$ | $0$ |
| I\* → P | $1-k_P/D$ | $S-k_P/D$ | $1-S$ |
| I\* → Q | $-k_Q/D$ | $(1-S)-k_Q/D$ | $-(1-S)$ |

**Student:** Adsorption has positive control over the rate of P. How can it have none over the selectivity?

**Lecturer:** It feeds both exits in the same proportion. Its two degrees of rate control are equal, and their difference vanishes.

**Student:** That is one adsorption step. What if ten steps lead to I\*?

**Lecturer:** Keep three premises: R is consumed through I\* alone, both exits are irreversible, and both are first order in $\theta$ with constant prefactors. Then

$$S=\frac{k_P\theta}{k_P\theta+k_Q\theta}=\frac{k_P}{k_P+k_Q}$$

for whatever $\theta$ the upstream steps produce. No upstream constant is left, so every upstream step has $X_{SC}=0$.

## Problem 4: when the exits compete for sites

**Student:** I object to the constant prefactors. Suppose the exit to P needs an adsorbed hydrogen atom, and hydrogen sits on the same sites as I\*. Doesn't faster adsorption of R push hydrogen out?

**Lecturer:** Make that the next problem. Let R adsorb irreversibly at the rate $k_1p\varphi$, where $\varphi$ is the fraction of free sites. Hydrogen stays in adsorption equilibrium with its gas, so its coverage is $w\varphi$ with $w=\sqrt{K_{\rm H}p_{\rm H_2}}$ fixed. The exits have the rates

$$r_P=k_Pw\,\theta\varphi,\qquad r_Q=k_Q\theta .$$

Follow-up steps are taken as instantaneous, so their species occupy no sites. Find the three $X_{SC}$ in terms of $S$ and $\theta$.

### Solution

**Lecturer:** Start from the ratio of the exits:

$$\frac{S}{1-S}=\frac{k_Pw\varphi}{k_Q},\qquad d\ln S=(1-S)\,d\ln\frac{S}{1-S}.$$

Hence

$$d\ln S=(1-S)\left(d\ln k_P-d\ln k_Q+d\ln\varphi\right).$$

What is new is $d\ln\varphi$.

**Student:** The balance of I\* should give it:

$$k_1p\,\varphi=\theta\,(k_Pw\varphi+k_Q).$$

In the bracket the first term is the fraction $S$ and the second the fraction $1-S$. So

$$d\ln k_1+d\ln\varphi=d\ln\theta+S\,(d\ln k_P+d\ln\varphi)+(1-S)\,d\ln k_Q .$$

**Lecturer:** The site balance $\theta+(1+w)\varphi=1$ removes $\theta$, because it gives

$$d\ln\theta=-\frac{1-\theta}{\theta}\,d\ln\varphi .$$

Collect the terms in $d\ln\varphi$. Their coefficient is $1+(1-\theta)/\theta-S=(1-\theta S)/\theta$, so

$$d\ln\varphi=\frac{\theta}{1-\theta S}\left[S\,d\ln k_P+(1-S)\,d\ln k_Q-d\ln k_1\right].$$

Insert this in $d\ln S$ and read off the coefficients:

$$X_{SC,P}=\frac{1-S}{1-\theta S},\qquad X_{SC,Q}=-\frac{(1-S)(1-\theta)}{1-\theta S},\qquad X_{SC,1}=-\frac{(1-S)\,\theta}{1-\theta S}.$$

**Student:** So the upstream step does have control, and it is negative. Has the zero sum survived?

**Lecturer:** Add the numerators without their common factor: $1-(1-\theta)-\theta=0$. The zero sum needs the common scaling of Problem 1, which still holds. The vanishing upstream control needed the constant prefactors of Problem 3, which we gave up. For $\theta\to0$ the three values return to $1-S$, $-(1-S)$ and $0$.

**Student:** And the hydrogen adsorption step?

**Lecturer:** Its equilibrium constant enters through $w$, but its rate constant does not appear. In this model its degree of selectivity control is zero.

## Problem 5: methanol versus CO from CO₂ on copper

**Lecturer:** Now P is methanol and Q is carbon monoxide:

$$\mathrm{CO_2+3H_2\to CH_3OH+H_2O},\qquad \mathrm{CO_2+H_2\to CO+H_2O}.$$

We take a model copper surface with an assumed mechanism. Adsorbed CO₂ is the shared intermediate. It reacts with adsorbed hydrogen to formate, which goes on to methanol, or it splits into CO gas and adsorbed oxygen, which leaves as water. Both exits are irreversible and all follow-up steps are instantaneous.

The temperature is 500 K. The assumed free-energy barriers are 1.20 eV for the methanol exit, with constant $k_M$, and 1.18 eV for the CO exit, with constant $k_C$. Treat two cases.

- **Case A:** hydrogen has sites of its own, with an assumed fixed coverage $y=$ 0.5.
- **Case B:** hydrogen shares the sites of CO₂, with assumed values $w=$ 1 and $k_1p=$ 10 s⁻¹, and CO₂ adsorbs irreversibly.

Find $S$ and the degrees of selectivity control. For case A, also find the effect of raising the transition state of the CO exit by 10 meV.

### Solution

**Student:** Transition-state theory gives $k_M=$ 8.36 s⁻¹ and $k_C=$ 13.3 s⁻¹. In case A the methanol rate is $k_My\theta$ with constant $y$, so Problem 3 applies with $k_P=yk_M$ and $k_Q=k_C$:

$$S=\frac{yk_M}{yk_M+k_C}.$$

**Lecturer:** In case B use Problem 4 with $k_P=k_M$ and $k_Q=k_C$. Eliminating $\theta$ from the balance of adsorbed CO₂ leaves

$$k_1p\,\varphi=\left[1-(1+w)\varphi\right](k_Mw\varphi+k_C).$$

The root between 0 and $1/(1+w)$ is $\varphi=$ 0.384, and the coverage of adsorbed CO₂ is $\theta=$ 0.232.

| Quantity | Case A | Case B |
|---|---|---|
| $S$ (methanol) | 0.239 | 0.194 |
| $X_{SC}$, methanol exit | 0.761 | 0.844 |
| $X_{SC}$, CO exit | -0.761 | -0.648 |
| $X_{SC}$, CO₂ adsorption | 0 | -0.196 |

In each column the unrounded degrees of control add up to zero.

**Student:** Does case A tell me which exit to work on?

**Lecturer:** There $S$ depends on the ratio $k_M/k_C$. Lowering the methanol transition state and raising the CO one by the same energy therefore give the same new selectivity. For a small rise $\delta$ of the CO transition state,

$$\Delta\ln S\approx(1-S)\frac{\delta}{k_BT}.$$

For the stated rise this gives 0.177.

**Student:** Can I check that without the derivative?

**Lecturer:** Multiply $k_C$ by $e^{-\delta/k_BT}$ and recompute. The selectivity becomes 0.284, and $\ln S$ has risen by 0.171. The linear estimate is larger because the slope $1-S$ falls while $S$ rises.

**Student:** And in case B the two exits are no longer equal levers?

**Lecturer:** Right. The control of the methanol exit balances that of the CO exit and of CO₂ adsorption together. Raising the transition state for CO₂ adsorption slightly now raises the methanol selectivity, because it frees sites for hydrogen. In case A the same change leaves the selectivity where it was. These numbers belong to the model with its assumed parameters; the zero sum holds in both cases.